# Diffusion Length for a Tenfold Reduction of a Resist Standing Wave: verification in Python

```python
"""
Result under test: a standing wave of period P in an unbounded resist, blurred
by a Gaussian of standard deviation sigma, has its modulation
M = (max - min)/(max + min) multiplied by exp(-2 pi^2 sigma^2 / P^2).
A tenfold reduction needs sigma = P sqrt(ln 10 / (2 pi^2)).

Symbols: z depth (nm), r reflected/incident field amplitude, D diffusivity
(nm^2/s), t bake time (s), sigma = sqrt(2 D t) (nm).
"""
import numpy as np
from scipy.integrate import simpson
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

period = 56.8
reduction = 10.0
reflected = 0.3
bake_time = 60.0
wavelength = 193.0
index = 1.70


def intensity(z, wave_number):
    """Intensity of two counter-propagating plane waves."""
    field = np.exp(1j * wave_number * z) + reflected * np.exp(-1j * wave_number * z)
    return np.abs(field) ** 2


def initial_profile(z):
    """Concentration proportional to the intensity, with the given period."""
    return intensity(z, np.pi / period)


def modulation(profile):
    return (profile.max() - profile.min()) / (profile.max() + profile.min())


def blur(function, z, sigma):
    """Convolution with a normalized Gaussian by direct summation."""
    u = np.linspace(-10 * sigma, 10 * sigma, 2001)
    weight = np.exp(-u**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * np.pi))
    return (function(z[:, None] - u[None, :]) * weight).sum(axis=1) * (u[1] - u[0])


def factor_formula(sigma):
    return np.exp(-2 * np.pi**2 * sigma**2 / period**2)


# Period and initial modulation from the interfering fields
k_resist = 2 * np.pi * index / wavelength
next_peak = minimize_scalar(lambda z: -intensity(z, k_resist),
                            bounds=(35.0, 80.0), method="bounded",
                            options={"xatol": 1e-8}).x
optical_period = wavelength / (2 * index)
assert abs(next_peak - optical_period) < 1e-3
z_cell = np.arange(200) * period / 200
start = initial_profile(z_cell)
m_start = modulation(start)
assert abs(m_start - 2 * reflected / (1 + reflected**2)) < 1e-12

# Required sigma: closed form against a root search on the blurred profile
sigma_needed = period * np.sqrt(np.log(reduction) / (2 * np.pi**2))


def blurred_factor(sigma):
    return modulation(blur(initial_profile, z_cell, sigma)) / m_start


sigma_search = brentq(lambda s: blurred_factor(s) - 1 / reduction, 2.0, 40.0,
                      xtol=1e-10)
assert abs(sigma_search - sigma_needed) < 1e-6
assert abs(sigma_needed - 19.4) < 0.05

# Mean and phase are kept by the blur
blurred = blur(initial_profile, z_cell, sigma_needed)
assert abs(blurred.mean() / start.mean() - 1) < 1e-10
assert np.argmax(blurred) == np.argmax(start)
m_end = modulation(blurred)

# Attenuation law at other blur lengths
sample_sigmas = [5.0, 10.0, 15.0]
sample_factors = [blurred_factor(s) for s in sample_sigmas]
for s, f in zip(sample_sigmas, sample_factors):
    assert abs(f - factor_formula(s)) < 1e-9

# Logarithmic sensitivity by central difference of the numerical blur
step = 1e-3
slope = (np.log(blurred_factor(sigma_needed * (1 + step)))
         - np.log(blurred_factor(sigma_needed * (1 - step)))) / (
             np.log(1 + step) - np.log(1 - step))
assert abs(slope + 2 * np.log(reduction)) < 1e-4

# Second harmonic is multiplied by the fourth power of the fundamental's factor
second = blur(lambda z: np.cos(4 * np.pi * z / period),
              np.array([0.0]), sigma_needed)[0]
assert abs(second / reduction**-4 - 1) < 1e-6

# Diffusion equation on one period with periodic ends
diffusivity = sigma_needed**2 / (2 * bake_time)
n_cell = len(z_cell)
spacing = period / n_cell
identity = np.eye(n_cell)
laplacian = (np.roll(identity, 1, axis=0) + np.roll(identity, -1, axis=0)
             - 2 * identity) / spacing**2
n_steps = 200
propagator = expm(diffusivity * laplacian * bake_time / n_steps)
history = [start]
for _ in range(n_steps):
    history.append(propagator @ history[-1])
history = np.array(history)
pde_factor = modulation(history[-1]) / m_start
# second-order grid error: relative size about ln(10)*(2 pi/200)^2/12 = 2e-4
assert abs(pde_factor * reduction - 1) < 5e-4

# Time-averaged concentration, which drives a catalysed reaction
times = np.linspace(0.0, bake_time, n_steps + 1)
average_profile = simpson(history, x=times, axis=0) / bake_time
average_factor = modulation(average_profile) / m_start
average_formula = (1 - 1 / reduction) / np.log(reduction)
assert abs(average_factor / average_formula - 1) < 5e-4

# Point release on a long line: Gaussian shape and variance 2 D t
x_line = np.arange(-200, 201) * 1.0
n_line = len(x_line)
line_laplacian = (np.eye(n_line, k=1) + np.eye(n_line, k=-1)
                  - 2 * np.eye(n_line))
release = np.zeros(n_line)
release[n_line // 2] = 1.0
spread = expm(diffusivity * bake_time * line_laplacian) @ release
variance = (spread * x_line**2).sum() / spread.sum()
assert abs(variance / (2 * diffusivity * bake_time) - 1) < 1e-6
gaussian = np.exp(-x_line**2 / (2 * sigma_needed**2)) / (
    sigma_needed * np.sqrt(2 * np.pi))
# 1 nm grid changes the peak by about 1/(8 sigma^2) = 3e-4
assert np.max(np.abs(spread - gaussian)) / gaussian.max() < 1e-3

print(f"wavelength in vacuum: {wavelength:.1f} nm")
print(f"refractive index: {index:.2f}")
print(f"period from adjacent intensity peaks: {next_peak:.2f} nm")
print(f"period used: {period:.1f} nm")
print(f"required reduction: {reduction:.0f} (dimensionless)")
print(f"ln(reduction): {np.log(reduction):.5f} (dimensionless)")
print(f"sigma/period: {sigma_needed / period:.5f} (dimensionless)")
print(f"sigma from closed form: {sigma_needed:.3f} nm")
print(f"sigma from root search: {sigma_search:.3f} nm")
print(f"reflected field amplitude r: {reflected:.2f} (dimensionless)")
print(f"initial modulation: {m_start:.4f} (dimensionless)")
print(f"final modulation: {m_end:.5f} (dimensionless)")
for s, f in zip(sample_sigmas, sample_factors):
    print(f"modulation factor at sigma = {s:.0f} nm: {f:.4f} (dimensionless)")
print(f"d ln M / d ln sigma at the answer: {slope:.3f} (dimensionless)")
print(f"second-harmonic factor: {second:.3e} (dimensionless)")
print(f"bake time: {bake_time:.0f} s")
print(f"required diffusivity: {diffusivity:.3f} nm^2/s")
print(f"factor from diffusion equation on grid: {pde_factor:.5f} (dimensionless)")
print(f"variance of point release: {variance:.2f} nm^2")
print(f"time-averaged factor on grid: {average_factor:.4f} (dimensionless)")
print(f"time-averaged factor, formula: {average_formula:.4f} (dimensionless)")
print(f"sqrt(D t) for the same process: {np.sqrt(diffusivity * bake_time):.2f} nm")
print(f"2 sqrt(D t) for the same process: {2 * np.sqrt(diffusivity * bake_time):.2f} nm")
print("no test failed")
```

Printed output:

```
wavelength in vacuum: 193.0 nm
refractive index: 1.70
period from adjacent intensity peaks: 56.76 nm
period used: 56.8 nm
required reduction: 10 (dimensionless)
ln(reduction): 2.30259 (dimensionless)
sigma/period: 0.34154 (dimensionless)
sigma from closed form: 19.400 nm
sigma from root search: 19.400 nm
reflected field amplitude r: 0.30 (dimensionless)
initial modulation: 0.5505 (dimensionless)
final modulation: 0.05505 (dimensionless)
modulation factor at sigma = 5 nm: 0.8582 (dimensionless)
modulation factor at sigma = 10 nm: 0.5424 (dimensionless)
modulation factor at sigma = 15 nm: 0.2524 (dimensionless)
d ln M / d ln sigma at the answer: -4.605 (dimensionless)
second-harmonic factor: 1.000e-04 (dimensionless)
bake time: 60 s
required diffusivity: 3.136 nm^2/s
factor from diffusion equation on grid: 0.10002 (dimensionless)
variance of point release: 376.34 nm^2
time-averaged factor on grid: 0.3909 (dimensionless)
time-averaged factor, formula: 0.3909 (dimensionless)
sqrt(D t) for the same process: 13.72 nm
2 sqrt(D t) for the same process: 27.44 nm
no test failed
```
